**Student:** Bardeen couples two electrodes through the product of two wavefunction tails. The size of each tail depends on how I normalise it, so how can the product fix a transmission?

**Lecturer:** Take one mode, one function per electrode and a rectangular barrier on $0<x<d$. Our model Al/Al₂O₃/Al junction has $d=$ 1.5 nm and a barrier top $\varphi=$ 2 eV above the electron energy $E$. I assume the free-electron mass $m$ everywhere, no bias, and band bottoms $U_L=U_R$ lying an assumed 12 eV below $E$. Define

$$k_{L,R}=\frac{\sqrt{2m(E-U_{L,R})}}{\hbar},\qquad \kappa=\frac{\sqrt{2m\varphi}}{\hbar}.$$

Hard walls at $x=-\ell_L$ and $x=d+\ell_R$ close the electrodes. For $\psi_L$, continue the barrier to the right without end:

$$\psi_L=\begin{cases}C_L\cos(k_Lx+\delta_L), & -\ell_L<x<0\\ C_L\cos\delta_L\,e^{-\kappa x}, & x>0\end{cases}\qquad \tan\delta_L=\frac{\kappa}{k_L}.$$

The mirror construction gives $\chi_R=C_R\cos\delta_R\,e^{-\kappa(d-x)}$ in the barrier, with $\tan\delta_R=\kappa/k_R$. The box lengths are chosen so that both functions have energy $E$.

**Student:** And the coupling? You still have to choose a surface.

**Lecturer:** With the full Hamiltonian $H$, $(H-E)\psi_L=0$ to the left of $x=d$. The coupling integral can therefore start at any $x_0$ in the barrier:

$$\int_{x_0}^{d+\ell_R}\chi_R(H-E)\psi_L\,dx.$$

Here $(H-E)\chi_R=0$, so I subtract $\psi_L(H-E)\chi_R$ and integrate by parts. The term at the far wall is smaller than the one at $x_0$ by a factor proportional to $e^{-\kappa\ell_R}$, and it drops out for a long box. What remains is

$$M=\frac{\hbar^2}{2m}\left(\chi_R\psi_L'-\psi_L\chi_R'\right)_{x_0}=-\frac{\hbar^2\kappa}{m}\,C_LC_R\cos\delta_L\cos\delta_R\,e^{-\kappa d}.$$

The position $x_0$ has cancelled. In three dimensions the same steps give

$$M=\frac{\hbar^2}{2m}\int_S\left(\chi_R^*\nabla\psi_L-\psi_L\nabla\chi_R^*\right)\cdot d\mathbf S,$$

with $d\mathbf S$ pointing from left to right. Reversing $d\mathbf S$ puts a minus sign in front.

**Student:** But $C_L$ and $C_R$ are still there. Double the box and $M$ changes.

**Lecturer:** It does, and the density of levels compensates. The wall requires $k_L\ell_L-\delta_L=(n-\tfrac12)\pi$. Normalising $\psi_L$, tail included, and differentiating $n$ with respect to energy give

$$C_L^2=\frac{2}{\ell_L+1/\kappa},\qquad \rho_L=\frac{m}{\pi\hbar^2k_L}\left(\ell_L+\frac1\kappa\right),$$

per spin. The product $C_L^2\rho_L=2m/(\pi\hbar^2k_L)$ contains no box length. The right side works the same way.

**Student:** Why should $|M|^2\rho_L\rho_R$ be a transmission?

**Lecturer:** For weak coupling and long boxes, Fermi's golden rule gives each left state the rate $(2\pi/\hbar)|M|^2\rho_R$. Multiplying by $\rho_L$ gives the rate per unit energy, which for one Landauer mode is $T/(2\pi\hbar)$. Hence

$$T_B=4\pi^2|M|^2\rho_L\rho_R=\frac{16\,k_Lk_R\kappa^2\,e^{-2\kappa d}}{(k_L^2+\kappa^2)(k_R^2+\kappa^2)},$$

using $\cos^2\delta_i=k_i^2/(k_i^2+\kappa^2)$ for $i=L,R$. Here are two assumed level numbers $n$, each used on both sides:

| $n$ | $\ell$ (nm) | $\rho$ (1/eV) | $-M$ (eV) | $4\pi^2M^2\rho^2$ |
|---|---|---|---|---|
| 100 | 17.6 | 4.18 | 1.01 × 10⁻⁶ | 7.12 × 10⁻¹⁰ |
| 400 | 70.7 | 16.7 | 2.55 × 10⁻⁷ | 7.12 × 10⁻¹⁰ |

The closed formula gives 7.12 × 10⁻¹⁰.

**Student:** That checks Bardeen against Bardeen. I want the scattering solution.

**Lecturer:** Remove the walls and send in $e^{ik_Lx}$. The reflected wave is $re^{-ik_Lx}$, the barrier holds $Ae^{-\kappa x}+Be^{\kappa x}$, and the outgoing wave is $te^{ik_R(x-d)}$. Matching value and slope at both faces gives, with $q=e^{-\kappa d}$,

$$t=\frac{-4ik_L\kappa q}{(\kappa-ik_L)(\kappa-ik_R)-(\kappa+ik_L)(\kappa+ik_R)q^2}.$$

Set $\theta_i=\arctan(k_i/\kappa)$. Then $T=(k_R/k_L)|t|^2$ becomes

$$T=\frac{T_B}{1-2q^2\cos\left[2(\theta_L+\theta_R)\right]+q^4}.$$

The numerator is Bardeen's result. The denominator contains the repeated reflections inside the barrier, which the golden rule leaves out.

**Student:** So how thick is thick?

**Lecturer:** The denominator lies between $(1-q^2)^2$ and $(1+q^2)^2$, so $T/T_B\to1$ as $\kappa d\to\infty$. In our model $\kappa d=$ 10.9 and $q^2=$ 3.63 × 10⁻¹⁰, and the bounds put $T/T_B$ within $3q^2=$ 1.09 × 10⁻⁹ of 1.

**Student:** And if I thin the barrier to 0.1 nm?

**Lecturer:** With everything else unchanged, $q^2=$ 0.235 and $T/T_B=$ 0.956. The surface formula for $M$ still doesn't depend on $x_0$; the difference comes from the reflections in the denominator.